\section*{Folded Acoustic Raman Doublets and the Period of a GaAs/AlAs Superlattice}

\section*{Problem}

A (001) superlattice repeats 21 monolayers of GaAs (layer 1) and 14 monolayers of AlAs (layer 2). Each monolayer is taken to be $0.28265\,\mathrm{nm}$ thick, so that
\[
d_1=5.9356\ \mathrm{nm},\qquad d_2=3.9571\ \mathrm{nm},\qquad d=d_1+d_2=9.8927\ \mathrm{nm}.
\]
The elastic constants $c_{11}$ are 119 and 120 GPa and the densities are 5.318 and 3.747 g/cm$^3$. Light of vacuum wavelength $\lambda=532$ nm is backscattered along the growth axis; the refractive indices are 4.1 and 3.2. The elastic and optical constants are rough room-temperature values.

\begin{enumerate}
\item Derive the dispersion relation of longitudinal acoustic (LA) waves along the axis, treating each layer as an elastic continuum.
\item Find which of these waves scatter light in backscattering.
\item For weak acoustic contrast, find the two frequencies of each folded doublet and their mean. Treat the neighbourhood of the zone centre separately.
\item Calculate the first three doublets.
\item Recover the period from the mean frequencies. State what else must be known, and estimate the error.
\end{enumerate}

\section*{Solution}

\subsection*{1. Dispersion relation}

In layer $i$ the displacement $u(z)e^{-i\omega t}$ obeys $c_iu''=-\rho_i\omega^2u$, with $c_i$ the value of $c_{11}$. Its wave number is therefore $\omega/v_i$, with $v_i=\sqrt{c_i/\rho_i}$. Displacement $u$ and stress $\sigma=c_iu'$ are continuous at an interface, so we follow the pair $(u,\sigma)$. Let $\phi_i=\omega d_i/v_i$ and $Z_i=\rho_iv_i$. Since $c_i\omega/v_i=Z_i\omega$, crossing layer $i$ multiplies the pair by
\[
M_i=\begin{pmatrix}\cos\phi_i & \sin\phi_i/(Z_i\omega)\\ -Z_i\omega\sin\phi_i & \cos\phi_i\end{pmatrix},\qquad \det M_i=1 .
\]
A Bloch wave gains the factor $e^{iKd}$ over one period. The product $M_2M_1$ has determinant 1, so its eigenvalues are $e^{iKd}$ and $e^{-iKd}$, and its trace is $2\cos Kd$. The diagonal elements of the product are
\begin{align*}
(M_2M_1)_{11}&=\cos\phi_1\cos\phi_2-\frac{Z_1}{Z_2}\sin\phi_1\sin\phi_2,\\
(M_2M_1)_{22}&=\cos\phi_1\cos\phi_2-\frac{Z_2}{Z_1}\sin\phi_1\sin\phi_2 .
\end{align*}
Half their sum is Rytov's relation. With
\[
e=\frac{(Z_1-Z_2)^2}{Z_1Z_2},\qquad \frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}=2+e,
\]
it becomes
\begin{equation}
\cos Kd=\cos(\phi_1+\phi_2)-\frac e2\sin\phi_1\sin\phi_2 .
\label{rytov}
\end{equation}

\subsection*{2. Selection rule}

The incident field varies as $e^{ik_iz}$ and the backscattered field as $e^{-ik_sz}$. Strain changes the permittivity in proportion to a photoelastic coefficient $p(z)$, so the scattering amplitude is proportional to
\[
\int p(z)\,e^{iqz}\,u'(z)\,dz,\qquad q=k_i+k_s\simeq\frac{4\pi n}{\lambda}.
\]
Here $p$ has period $d$, and $u'$ is $e^{iKz}$ times a function of period $d$. Successive periods therefore contribute with the phase factor $e^{i(q+K)d}$. In a long stack they add in phase only if $q+K$ is a multiple of $2\pi/d$. Waves with $K$ and $-K$ have the same frequency, so the condition is $\cos Kd=\cos\theta$, with $\theta=qd$.

This fixes the frequencies, not the strengths. The amplitude above keeps only the photoelastic term; it omits the scattering by moving interfaces between layers of different refractive index. Within this approximation, if $p$ were uniform and the layers acoustically alike, $u'$ would be a single plane wave and only the unfolded line, of wave number $q$, would appear. A 40-period model stack with free ends shows how much the photoelastic contrast matters. Making $p$ equal in both layers, instead of ten times smaller in AlAs, reduces the strongest mode of each $m=1$ line to roughly 0.2--0.3\% of its strength in this stack. The figure depends on the length of the stack: it is about 0.6\% for 38 or 45 periods and settles near 0.3\% for long stacks. In a real sample the omitted interface term can change it severalfold, depending on the size and sign of $p$.

\subsection*{3. Doublets at weak contrast}

Define the transit time of one period and its shares,
\[
T=\frac{d_1}{v_1}+\frac{d_2}{v_2},\qquad f_i=\frac{d_i}{v_iT},\qquad \delta=f_1-f_2 .
\]
Near the $m$th folded crossing write $\omega T=2\pi m+x$ and $\alpha=2\pi mf_1$. Then $\phi_1=\alpha+f_1x$. Because $f_1+f_2=1$, $\phi_2=2\pi m-(\alpha-f_2x)$, and hence
\begin{align*}
\sin\phi_1\sin\phi_2&=-\sin(\alpha+f_1x)\sin(\alpha-f_2x)\\
&=-\tfrac12\left[\cos x-\cos(2\alpha+\delta x)\right].
\end{align*}
Equation (\ref{rytov}) becomes, without approximation,
\begin{equation}
\cos\theta=\cos x+\frac e4\left[\cos x-\cos(2\alpha+\delta x)\right].
\label{x}
\end{equation}

Let $0<\theta<\pi$. At $x=0$ the right side is $1+\frac e2\sin^2\alpha\ge1$; at $x=\pm\pi$ it is at most $-1$. It is continuous, so there is a solution on each side of $x=0$: a doublet.

\paragraph{Away from the gaps.} For $e=0$ the solutions are $x=\pm\theta$. Put $x=s\theta+\eta_s$ with $s=\pm1$. To first order, $\cos x=\cos\theta-s\,\eta_s\sin\theta$, and (\ref{x}) gives
\[
\eta_s=\frac{se}{4\sin\theta}\left[\cos\theta-\cos(2\alpha+s\delta\theta)\right].
\]
The mean of the two solutions is $\bar x=(\eta_++\eta_-)/2$. The terms in $\cos\theta$ cancel, leaving
\begin{equation}
\bar x=\frac{e}{8\sin\theta}\left[\cos(2\alpha-\delta\theta)-\cos(2\alpha+\delta\theta)\right]
=\frac e4\,\sin2\alpha\,\frac{\sin\delta\theta}{\sin\theta}.
\label{mean}
\end{equation}
Half their difference is
\begin{equation}
\frac{x_+-x_-}{2}=\theta+\frac{e}{4\sin\theta}\left[\cos\theta-\cos2\alpha\cos\delta\theta\right].
\label{split}
\end{equation}
Since $\nu=\omega/2\pi$, the mean frequency is
\begin{equation}
\bar\nu_m=\frac{1}{T}\left(m+\frac{\bar x}{2\pi}\right)\simeq\frac mT .
\label{nubar}
\end{equation}
The wave number $q$ displaces the two lines in opposite directions and drops out of the leading term. For $\theta\le\pi/2$ we have $|\sin\delta\theta|\le\sin\theta$, because $|\delta|<1$. To first order in $e$, the relative error of $\bar\nu_m\simeq m/T$ is then at most $e/(8\pi m)$.

\paragraph{Near the zone centre.} When $\theta$ is comparable with $\sqrt e$, the correction in (\ref{split}) is no longer small compared with $\theta$. Expand (\ref{x}) instead for small $x$ and $\theta$, keeping the term linear in $x$:
\[
x^2-\frac e2\,\delta\sin2\alpha\;x-\left(\theta^2+e\sin^2\alpha\right)=0 .
\]
Half the sum of the roots is $\frac e4\delta\sin2\alpha$, the limit of (\ref{mean}) for $\theta\to0$, so the mean behaves smoothly. The half-splitting is, to leading order, $\sqrt{\theta^2+e\sin^2\alpha}$. It tends to $\sqrt e\,|\sin\alpha|$ at $\theta=0$: a frequency gap opens there unless $\sin\alpha=0$.

\paragraph{Near the zone edge.} The factor $1/\sin\theta$ makes the first-order results fail as $\theta\to\pi$. Pairing also needs care before that. At $e=0$ the lines of one doublet are $2\theta$ apart in phase, while its upper line is $2\pi-2\theta$ below the lower line of the next. The closest neighbours form the correct pair only for $\theta<\pi/2$.

\subsection*{4. The first three doublets}

The sound speeds are $v_1=\sqrt{119/5.318}=4.730$ km/s and $v_2=\sqrt{120/3.747}=5.659$ km/s, since GPa divided by g/cm$^3$ is (km/s)$^2$. The impedances, 25.157 and 21.204 in units of $10^6$ kg/(m$^2$\,s), give
\[
e=\frac{(25.157-21.204)^2}{25.157\times21.204}=0.0293 .
\]
As 1 km/s is 1 nm/ps,
\[
T=\frac{5.9356}{4.7303}+\frac{3.9571}{5.6593}=1.954\ \mathrm{ps},\qquad \frac1T=0.5118\ \mathrm{THz}=17.07\ \mathrm{cm^{-1}},
\]
with $f_1=0.642$ and $f_2=0.358$.

The layers are thin compared with the optical wavelength, so we average the permittivity: $n^2=0.6\times4.1^2+0.4\times3.2^2$, or $n=3.766$. For lossless layers the Bloch wave number of light in the layered medium changes $q$ by only 0.01\%; with the absorption of GaAs (extinction coefficient roughly 0.3) the change stays below 0.1\%. Thus
\[
q=\frac{4\pi\times3.766}{532\ \mathrm{nm}}=0.0890\ \mathrm{nm^{-1}},\qquad \theta=qd=0.880 .
\]
This is below $\pi/2$, so neighbouring lines pair correctly. For $e=0$ the first doublet would lie at $17.07\,(1\mp0.880/2\pi)$, that is 14.68 and 19.46 cm$^{-1}$. The roots of Rytov's relation are, in cm$^{-1}$:

\begin{center}
\begin{tabular}{cccc}
$m$ & lower line & upper line & mean\\
1 & 14.66 & 19.49 & 17.08\\
2 & 31.71 & 36.57 & 34.14\\
3 & 48.81 & 53.60 & 51.21
\end{tabular}
\end{center}

A numerical solution of the elastic wave equation on a grid, extrapolated to zero step, reproduces all six lines to a relative $4\times10^{-8}$. For $m=1$, equation (\ref{mean}) gives $\bar x=0.00230$, against 0.00229 from the exact roots. The zone-centre gap, which this experiment does not reach, is 0.72 cm$^{-1}$ for $m=1$.

\subsection*{5. The period}

Equation (\ref{nubar}) shows that the mean frequency measures the transit time $T$. To turn $T$ into a length we need the order $m$, the two sound speeds and the thickness fraction $r=d_1/d$. The order follows from the means, which stand nearly as $1:2:3$. The fraction may be known from the growth rates; here $r=0.6$. Then
\begin{equation}
d\simeq\frac{m\,v_{\rm SL}}{\bar\nu_m},\qquad \frac1{v_{\rm SL}}=\frac r{v_1}+\frac{1-r}{v_2},
\label{period}
\end{equation}
so $v_{\rm SL}=5.063$ km/s. The first doublet, with $\bar\nu_1=0.5119$ THz, gives
\[
d=\frac{5.0627\ \mathrm{nm/ps}}{0.51194\ \mathrm{ps^{-1}}}=9.889\ \mathrm{nm}.
\]
The input was 9.893 nm. The relative difference of 0.04\% comes from neglecting $\bar x$ and lies within the bound $e/8\pi=0.12\%$. The second and third doublets both give 9.894 nm. If $r$ were unknown, the first mean would confine $d$ only to the range from $v_1/\bar\nu_1=9.24$ nm to $v_2/\bar\nu_1=11.05$ nm, apart from the same small correction.

The advantage over a single line is that $q$ need not be known accurately. With the sample fixed and $\theta$ varied from 0.3 to $\pi/2$, the upper $m=1$ line moves by 3.4 cm$^{-1}$, while the period recovered from the mean varies by 0.002 nm.

\paragraph{Phonon dispersion.} A crystal is not a continuum. In a chain of rigid monolayers with spacing $b$,
\[
\omega=\frac{2v}{b}\sin\frac{kb}{2}\simeq vk\left(1-\frac{k^2b^2}{24}\right).
\]
Dispersion lowers the frequencies and so raises the $d$ obtained from (\ref{period}). This contribution, as a fraction of $d$, grows roughly as $m^2$, because $k\simeq2\pi m/d$; the small effect of the neglected $\bar x$ comes on top of it. Using the doublets of such a chain as synthetic data gives 9.903, 9.949 and 10.018 nm for $m=1,2,3$. A chain of separate atomic layers gives 9.893, 9.910 and 9.931 nm. Its good value at $m=1$ is partly a cancellation between dispersion and the neglected $\bar x$. The two chains put the GaAs LA zone-edge frequency at 5.3 and 7.4 THz; the real value, roughly 7 THz, lies between them. This suggests, but does not prove, that the part of the real error in $d$ due to dispersion also lies between theirs. The first doublet is the least affected.

\paragraph{Errors of the input.} The constants used here are rough. For the first doublet, input errors of the sizes assumed below outweigh the approximations of the theory. Each of the following changes $d$, relative to its value, by the amount stated:
\begin{itemize}
\item an error of 0.05 in $r$: 0.9\%;
\item an error of 5\% in $c_{11}$ of AlAs: 0.9\%;
\item a misreading of the $m=1$ mean by 0.1 cm$^{-1}$: 0.6\%;
\item laser heating by 100 K, if sound slows by roughly $5\times10^{-5}$ per kelvin: 0.5\%.
\end{itemize}
If these are independent, their root-sum-square is about 1.5\%, or 0.14 nm, half a monolayer. The lattice mismatch of AlAs, neglected above, would lengthen the actual period by about 0.1\%, which is small beside this error.

Real GaAs also absorbs at 532 nm. Let $a$ be the intensity absorption coefficient. The incoming and outgoing fields together decay as $e^{-az}$, and a wave-number mismatch $\kappa$ gives the intensity
\[
\left|\int_0^\infty e^{i\kappa z-az}\,dz\right|^2=\frac1{a^2+\kappa^2}.
\]
The full width at half maximum is $2a$ in wave number, or about $2av_{\rm SL}/2\pi$ in frequency. For a rough average $a=0.005$ nm$^{-1}$ this is 0.27 cm$^{-1}$, well below the splitting of 4.8 cm$^{-1}$, so the doublet stays resolved. Interface mixing and variations of layer thickness are not included in these estimates. The remaining computed values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
lattice constant 0.5653 nm; monolayers 21 GaAs, 14 AlAs
d1, d2, period: 5.9356  3.9571  9.8927 nm
c11 GaAs, AlAs: 119.0, 120.0 GPa
densities: 5.318  3.747 g/cm^3
sound speeds v1, v2, v_SL: 4.7303  5.6593  5.0627 km/s
impedances Z1, Z2: 25.157  21.204 10^6 kg/(m^2 s)
contrast e: 0.02929; f1, f2: 0.6422  0.3578
transit time T: 1.9541 ps; 1/T: 0.51176 THz
1/T as wavenumber: 17.070 cm^-1
wavelength 532.0 nm; indices 4.1, 3.2
mean index 3.7659; q 0.08895 1/nm; theta 0.8800 rad
m=1 lines for e=0: 14.680  19.461 cm^-1
m=1 Rytov lines: 14.664  19.489 cm^-1
m=1 mean: 17.0766 cm^-1
m=1 mean phase shift exact, first order: 0.002286  0.002298 rad
m=2 lines for e=0: 31.750  36.532 cm^-1
m=2 Rytov lines: 31.709  36.568 cm^-1
m=2 mean: 34.1381 cm^-1
m=2 mean phase shift exact, first order: -0.000980  -0.000984 rad
m=3 lines for e=0: 48.820  53.602 cm^-1
m=3 Rytov lines: 48.814  53.598 cm^-1
m=3 mean: 51.2061 cm^-1
m=3 mean phase shift exact, first order: -0.001864  -0.001877 rad
m=1 mean: 0.51194 THz
m=1 zone-centre gap: 0.722 cm^-1
largest relative gap Rytov/elastic solver: 3.9e-08
period from Rytov means, m=1,2,3: 9.8892  9.8935  9.8937 nm
period from atomic chain: 9.8934  9.9099  9.9306 nm
period from rigid-monolayer chain: 9.9034  9.9489  10.0180 nm
m=1 period bounds, fraction unknown: 9.240  11.054 nm
GaAs LA zone edge, atomic, rigid: 7.40  5.33 THz
theta 0.3 to pi/2: recovered period varies 0.00160 nm
same range: upper m=1 line moves 3.384 cm^-1
40-period stack peaks m=1: 14.692  19.412 cm^-1
40-period stack peaks m=2: 31.599  36.298 cm^-1
rigid chain lines m=1: 14.649  19.455 cm^-1
rigid chain lines m=2: 31.556  36.340 cm^-1
stack mode spacing: 0.213 cm^-1
m=1 strength, equal p / p ratio 0.1: 0.00288
period error, d1/d off by 0.05: 0.87 %
period error, AlAs c11 off by 5 %: 0.87 %
period error, mean misread by 0.1 cm^-1: 0.59 %
period error, 100 K heating (rough): 0.50 %
period growth by AlAs mismatch: 0.11 %
change of q by optical layering: 0.010 %
period error, Stokes change of q: 0.00089 %
absorption 0.005 1/nm: full line width 0.269 cm^-1
\end{verbatim}
